\section*{Thickness thresholds for dislocation multiplication in a strained film}

\subsection*{1. Model and conventions}

\begin{itemize}
\item Film of thickness $h$ on a thick, unstressed (001) substrate. In-plane strain magnitude: $\varepsilon$, uniform; before relaxation $\varepsilon=f$.
\item Isotropic elasticity, shear modulus $\mu$, Poisson ratio $\nu$. Equal biaxial stress magnitude:
\begin{equation}
\sigma=\frac{2\mu(1+\nu)}{1-\nu}\,\varepsilon .
\end{equation}
\item Glide plane (111), Burgers vector of length $b$ along $[01\bar1]$. Resolved shear stress $\tau=\sigma/\sqrt6$. The plane is inclined to the film by $\theta$, with $\sin\theta=\sqrt{2/3}$.
\item Line energy $T=\kappa\mu b^2$ per length, the same for all directions and positions. No lattice friction, no surface step energy. Dislocations act on each other through the mean strain $\varepsilon$ alone, apart from annihilation on contact. Motion is overdamped: a line moves so as to lower its energy.
\item Coordinates in the glide plane: $x$ along the interface, $y$ up the slope. A height in the film is $y\sin\theta$.
\item Sense of the stress: travelling along a line in its chosen direction, the force $\tau b$ per length points to the right-hand side. An upward arm is pushed to $+x$.
\end{itemize}

A line at rest under $\tau$ has radius of curvature
\begin{equation}
R=\frac{T}{\tau b}.
\end{equation}

\textbf{Reference threshold.} A threading arm runs from interface to surface. Moving by $dx$, it slips the area $(h/\sin\theta)\,dx$ and lays down one misfit segment of length $dx$. Work equals cost at
\begin{equation}
h_c=R\sin\theta=\frac{2T}{\sigma b}=\frac{K}{\varepsilon},\qquad
K=\kappa b\,\frac{1-\nu}{1+\nu}.
\label{eq:hc}
\end{equation}

\textbf{Spiral source.} The line enters the glide plane at a fixed pin, height $h_p$. One turn:
\begin{enumerate}
\item The arm from pin to surface runs to $+x$. It trails a segment from the pin.
\item The trailing segment is pushed down. An arc of radius $R$ spans at most $2R$, so the lengthening segment cannot be held; it reaches the interface.
\item The arm from pin to interface is pushed to $-x$ and has to pass under the pin.
\item Its own trailing segment is pushed up and is cut at the surface. This restores the first arm and frees a threading arm that runs to $-x$.
\end{enumerate}
Both gaps, $h-h_p$ above the pin and $h_p$ below it, must let their arm run.

\subsection*{2. Wrong attempt}

\textbf{This section is wrong.} It is kept to show the slip.

``Each arm lays down a misfit segment as it moves. An arm spanning a height $a$ therefore runs if
\begin{equation}
\frac{\sigma b a}{2}>T \quad\Longleftrightarrow\quad a>h_c .
\label{eq:wrongline}
\end{equation}
Apply this to both gaps of the spiral source:
\begin{equation}
h-h_p>h_c,\qquad h_p>h_c\quad\Rightarrow\quad h>2h_c .
\label{eq:wrong}
\end{equation}
With $h_c=K/\varepsilon$, the best-placed source stops at $\varepsilon=2K/h$, twice the equilibrium strain.''

\subsection*{3. The symptom}

Put the pin at $h_p=h_c$, the lower limit claimed in \eqref{eq:wrong}. In the glide plane the pin then lies at $y=R$. Place it at $x=0$ and draw the quarter circle
\begin{equation}
x(y)=R-\sqrt{y(2R-y)},\qquad 0\le y\le R .
\end{equation}

\begin{itemize}
\item It passes through the pin.
\item Its radius is $R$, so line tension balances the stress at each point.
\item It meets the interface tangentially, so the forces at the junction with the misfit segment balance too.
\end{itemize}

This is a line at rest. It leaves the interface at $x=R$, on the side from which the arm came. The arm has not passed under the pin, and the turn is not completed. A slightly higher pin shifts this rest line without removing it, as section 5 shows. A source that \eqref{eq:wrong} declares to be running stands still.

\subsection*{4. The faulty line}

The fault is \eqref{eq:wrongline}, used for the lower gap. It charges one segment to each arm.

\begin{itemize}
\item Arm from pin to surface: the upper end slides on the free surface and leaves no line. One segment, trailing from the pin.
\item Arm from pin to interface: bounded on both sides. One segment on the interface and one trailing from the pin. Two segments.
\end{itemize}

For an arm that lays down $n$ segments, the balance reads
\begin{equation}
\frac{\sigma b a}{2}>nT\quad\Longleftrightarrow\quad a>n\,h_c,
\label{eq:n}
\end{equation}
with $n=1$ above the pin and $n=2$ below it.

\subsection*{5. Mended derivation}

\textbf{Lower gap.} Let the pin lie at $y=\ell$, $x=0$, and describe the arm by $x(y)$ with $x(\ell)=0$. The misfit segment comes from large $x$ and ends at $x(0)$. Up to a constant,
\begin{equation}
\frac{E}{T}=-x(0)+\int_0^{\ell}\left[\sqrt{1+x'^2}+\frac{x}{R}\right]dy .
\label{eq:E}
\end{equation}
The first term is the length of the interface segment, the root is the length of the arm, and the last term is the work of the stress. Stationarity inside the gap and at the free end $y=0$ gives
\begin{equation}
\frac{d}{dy}\frac{x'}{\sqrt{1+x'^2}}=\frac1R,\qquad
\left.\frac{x'}{\sqrt{1+x'^2}}\right|_{0}=-1
\quad\Rightarrow\quad
\frac{x'}{\sqrt{1+x'^2}}=\frac yR-1 .
\end{equation}
The left side cannot exceed 1. A rest line therefore requires $\ell\le2R$, and it is
\begin{equation}
x(y)=\sqrt{\ell(2R-\ell)}-\sqrt{y(2R-y)} .
\end{equation}
The energy \eqref{eq:E} is convex in $x(y)$, so this line is a minimum and holds the arm. For $\ell=R$ it is the quarter circle of section 3.

For $\ell>2R$ no rest line exists. Shifting the arm by $d$ to $-x$, with a straight segment trailing from the pin, changes the energy by $Td\,(2-\ell/R)<0$. The arm runs. In heights:
\begin{equation}
h_p>2h_c .
\end{equation}

\textbf{Upper gap.} Measure $y$ from the pin and let the surface lie at $y=m$. The surface end is free, so $x'(m)=0$. The arm is pushed to $+x$, and the balance becomes
\begin{equation}
\frac{x'}{\sqrt{1+x'^2}}=\frac{m-y}{R}.
\end{equation}
At the pin this requires $m\le R$. The arm is released for $m>R$:
\begin{equation}
h-h_p>h_c .
\end{equation}

\textbf{Spiral threshold.} Both conditions together:
\begin{equation}
\boxed{\,h>h_p+h_c\quad\text{with}\quad h_p>2h_c\,}\qquad\Rightarrow\qquad h>3h_c .
\label{eq:spiral}
\end{equation}

\textbf{Frank--Read source.} Two pins in the same glide plane, one above the other up the slope, at heights $h_1<h_2$. The segment between them is bounded on both sides. It breaks out to $+x$ if
\begin{equation}
h_2-h_1>2h_c .
\end{equation}
Its trailing segments reach the surface and the interface. Two cases follow.

\begin{itemize}
\item $h_1<2h_c$. The arm from the lower pin to the interface is held. The arm from the upper pin to the surface must run to $-x$, which needs $h-h_2>h_c$. Its trailing segment sinks to the interface. The line then joining the interface to the upper pin spans $h_2>2h_c$ and runs to $+x$. Below the lower pin it annihilates with the held arm. The segment between the pins is restored. Hence
\begin{equation}
h>h_1+3h_c .
\label{eq:FR}
\end{equation}
\item $h_1>2h_c$. The arm under the lower pin runs to $-x$, and its trailing segment rises to the surface. The line then joining the lower pin to the surface runs to $+x$ and restores the segment, even if the arm above the upper pin is held. The condition is $h>h_2>h_1+2h_c$, so $h>4h_c$.
\end{itemize}

Both cases need $h>3h_c$, as the spiral source does.

\textbf{Residual strain.} Let relaxation proceed through these sources alone, in small steps, with each freed threading arm leaving at the film edge. As $\varepsilon$ falls, $h_c=K/\varepsilon$ grows. A spiral source stops at
\begin{equation}
\varepsilon_{\rm stop}=\max\left(\frac{2K}{h_p},\frac{K}{h-h_p}\right)\ge\frac{3K}{h},
\label{eq:stop}
\end{equation}
with equality at $h_p=2h/3$. The Frank--Read conditions give the same lower bound. A threading arm already present could glide down to $\varepsilon_{\rm eq}=K/h$. Therefore
\begin{equation}
\boxed{\,\varepsilon_{\rm stop}\ge3\,\varepsilon_{\rm eq}\,}
\end{equation}

\subsection*{6. Size of the error}

Model film of the $\mathrm{In}_{0.1}\mathrm{Ga}_{0.9}\mathrm{As}$ on GaAs kind. Assumed parameters: misfit strain $f=0.7\,\%$, $b=0.4$ nm, $\nu=0.3$, $\kappa=0.5$. The modulus $\mu$ cancels. From \eqref{eq:hc}, $K=0.108$ nm, and at full misfit strain
\begin{equation}
h_c=\frac{K}{f}=15.4\ \text{nm}.
\end{equation}

For the Frank--Read source take an assumed lower pin height $h_1=10$ nm. This is below $h_c$, so the arm under the lower pin is held in both versions. The slip then charges $h_c$ each to the middle and upper gaps and gives $h_1+2h_c$ in place of \eqref{eq:FR}. The last two rows take a film of thickness 100 nm with a spiral source at the best height for each version.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & with the slip & mended\\
\hline
Least thickness, spiral source (nm) & 30.8 & 46.2\\
Least thickness, Frank--Read source (nm) & 40.8 & 56.2\\
Residual strain at 100 nm (\%) & 0.215 & 0.323\\
Share of misfit relaxed at 100 nm (\%) & 69.2 & 53.8\\
\hline
\end{tabular}
\end{center}

\begin{itemize}
\item The spiral threshold comes out too low by $h_c$, one third of the mended value. This fraction does not depend on the assumed parameters.
\item The residual strain of the best-placed spiral source is too low by the same third. The equilibrium strain at 100 nm is 0.108\,\%.
\item The verdict itself changes between $2h_c$ and $3h_c$. For a model film of 40 nm, the slip predicts that the best-placed spiral source relaxes 23\,\% of the misfit. By \eqref{eq:spiral} no spiral source completes a turn there.
\item In the test case of section 3, with the pin at $h_p=h_c$, the held arm leaves the interface 18.8 nm short of the point $x=0$.
\end{itemize}